\section*{Why fine structure slows near-degeneracy correlation in beryllium-like ions}

\section{Scaling fixes the form of the answer}

Consider a four-electron ion with nuclear charge $Z$, in Hartree atomic units. Measure lengths in units of $1/Z$, so that $\mathbf r=\mathbf u/Z$. Kinetic energy and nuclear attraction then scale as $Z^2$, and the repulsion $1/r_{12}=Z/u_{12}$ scales as $Z$. At nonrelativistic hydrogenic level, $2s$ and $2p$ are degenerate. The repulsion therefore mixes $1s^22s^2$ with $1s^22p^2$ by an amount independent of $Z$, and the resulting energy is proportional to $Z$.

Fine structure brings in another energy, proportional to $\alpha^2Z^4$, where $\alpha$ is the fine-structure constant. Its ratio to the repulsion is proportional to $\alpha^2Z^3$. With leading fine structure and nonrelativistic repulsion integrals, the near-degeneracy correlation energy must have the form
\begin{equation}
E_c=Z\,\varepsilon(x),\qquad x=\frac{\alpha^2Z^3}{16}.
\label{scaling}
\end{equation}
The factor 16 will make $Zx$ the cost of putting two electrons in $2p_{3/2}$. Growth is linear where $\varepsilon$ is constant, and it gradually ceases to be linear as $x$ rises towards the repulsion matrix elements divided by $Z$.

Here $E_c$ is the lowest energy of the mixed state minus the energy of the single configuration $1s^22s^2$, to first order in the repulsion. The nucleus is a fixed point charge. Excitations out of $1s^2$, or from $n=2$ to higher shells, cost energies of order $Z^2$ and do not contribute at this order. Ordinary dynamical correlation, of order $Z^0$ in the nonrelativistic expansion, is left out.

\section{Which configuration moves away}

The Dirac energy of a hydrogenic level, without the rest energy, is
\begin{equation}
E_{nk}=\frac1{\alpha^2}\left[\left(1+\frac{\delta}{N^2}\right)^{-1/2}-1\right],
\quad N=n-k+\sqrt{k^2-\delta},
\end{equation}
with $\delta=\alpha^2Z^2$ and $k=j+\tfrac12$. It depends on $j$ but not on $l$, so $2s_{1/2}$ and $2p_{1/2}$ remain degenerate. For small $\delta$, $N\simeq n-\delta/(2k)$, hence $\delta/N^2\simeq\delta/n^2+\delta^2/(n^3k)$. Using $(1+y)^{-1/2}-1\simeq-y/2+3y^2/8$ gives
\begin{equation}
E_{nk}\simeq-\frac{Z^2}{2n^2}-\frac{\alpha^2Z^4}{2n^3}
\left(\frac1k-\frac3{4n}\right).
\end{equation}
For $n=2$, the change from $k=1$ to $k=2$ raises the energy by $(\alpha^2Z^4/16)(1-\tfrac12)=\alpha^2Z^4/32$. Two electrons in $2p_{3/2}$ cost twice this, $\alpha^2Z^4/16=Zx$.

\section{The repulsion matrix}

The radial functions, including the factor $u$, are
\begin{align}
P_{1s}&=2ue^{-u},\qquad
P_{2s}=\frac{u}{\sqrt2}\left(1-\frac u2\right)e^{-u/2},\nonumber\\
P_{2p}&=\frac{u^2}{2\sqrt6}e^{-u/2}.
\end{align}
Define
\begin{equation}
R^k[f,g]=\int_0^\infty\!\!\int_0^\infty f(u)g(v)
\frac{u_<^k}{u_>^{k+1}}\,du\,dv,
\end{equation}
with $F^k(ab)=R^k[P_a^2,P_b^2]$ and $G^k(ab)=R^k[P_aP_b,P_aP_b]$. All repulsion energies below are in units of $Z$ hartree.

The integral that mixes $2s^2$ and $2p^2$ is $G^1(2s2p)$. Its density is $P_{2s}P_{2p}=(u^3-u^4/2)e^{-u}/(4\sqrt3)$. The two orderings of the radii contribute equally. Integrating first over the larger radius $v$,
\begin{align}
G^1&=\frac{2}{48}\int_0^\infty\!\left(u^4-\frac{u^5}2\right)e^{-u}
\int_u^\infty\!\left(v-\frac{v^2}2\right)e^{-v}dv\,du\nonumber\\
&=\frac1{24}\int_0^\infty\left(u^4-\frac{u^5}{2}\right)
\left(-\frac{u^2}{2}\right)e^{-2u}du\nonumber\\
&=\frac1{24}\left(-\frac12\frac{6!}{2^7}
+\frac14\frac{7!}{2^8}\right)=\frac{45}{512}.
\end{align}
The inner integral used $\int_u^\infty ve^{-v}dv=(u+1)e^{-u}$ and $\int_u^\infty v^2e^{-v}dv=(u^2+2u+2)e^{-u}$. The same procedure, with both radial orderings kept when the densities differ, gives
\begin{align}
&F^0(2s2s)=\tfrac{77}{512},\quad F^0(2p2p)=\tfrac{93}{512},
\quad F^2(2p2p)=\tfrac{45}{512},\nonumber\\
&F^0(1s2s)=\tfrac{17}{81},\quad G^0(1s2s)=\tfrac{16}{729},\nonumber\\
&F^0(1s2p)=\tfrac{59}{243},\quad G^1(1s2p)=\tfrac{112}{2187}.
\end{align}

An outer electron has two direct interactions with $1s^2$ and one exchange interaction, with the core electron of equal spin. For $2s$ this gives $2F^0-G^0=290/729$. For $2p$ the angular average in the exchange term supplies $1/3$, so $2F^0-G^1/3=3074/6561$. The core thus raises $2p^2$ above $2s^2$ by
\begin{equation}
2\left(\frac{3074}{6561}-\frac{2610}{6561}\right)=\frac{928}{6561}=0.1414.
\end{equation}

For the repulsion within $2p^2$, use real orbitals $p_x,p_y,p_z$ and write $(ab|cd)$ for the repulsion of the densities $ab$ and $cd$. The angular average of the Legendre polynomial $P_2(\cos\vartheta)$ is $2/5$ in $p_z^2$ and $-1/5$ in $p_x^2$. Therefore $(zz|zz)=F^0+4F^2/25$ and $(xx|zz)=F^0-2F^2/25$. Rotational invariance requires $(zz|zz)-(xx|zz)=2(xz|xz)$, so $(xz|xz)=3F^2/25$. The ${}^1S$ state is the normalized sum of the three closed pairs $p_i^2$, and ${}^3P$ has two different orbitals with parallel spins. Hence
\begin{align}
E({}^1S)&=F^0+\frac4{25}F^2+2\,\frac3{25}F^2=F^0+\frac25F^2,\\
E({}^3P)&=F^0-\frac2{25}F^2-\frac3{25}F^2=F^0-\frac15F^2.
\end{align}
Each $p_i^2$ couples to $2s^2$ by $(sp_i|sp_i)=G^1/3$. The normalized sum couples by $3(G^1/3)/\sqrt3=G^1/\sqrt3$. The state ${}^3P_0$ does not couple, because $2s^2$ is a spin singlet and the repulsion conserves spin.

Now change to states of definite $j$. The ${}^1S$ state is an equal sum over time-reversed pairs of $p$ spin orbitals, and this sum keeps its form in the $j$ basis. One pair belongs to $2p_{1/2}$ and two belong to $2p_{3/2}$. With normalized $J=0$ configurations and a suitable phase choice,
\begin{align}
|{}^1S\rangle&=\frac{|2p_{1/2}^2\rangle+\sqrt2\,|2p_{3/2}^2\rangle}{\sqrt3},\nonumber\\
|{}^3P_0\rangle&=\frac{\sqrt2\,|2p_{1/2}^2\rangle-|2p_{3/2}^2\rangle}{\sqrt3}.
\end{align}
The repulsion in this pair of states is $E({}^3P)+\tfrac35F^2|{}^1S\rangle\langle{}^1S|$. Its diagonal elements are $F^0$ for $2p_{1/2}^2$ and $F^0+F^2/5$ for $2p_{3/2}^2$. Its off-diagonal element is $(\sqrt2/3)(3F^2/5)=\sqrt2F^2/5$. Subtracting the $2s^2$ energy, we obtain
\begin{equation}
M=\begin{pmatrix}0&c_1&c_2\\c_1&D_1&o\\c_2&o&D_2+x\end{pmatrix},
\label{matrix}
\end{equation}
in the order $2s^2,2p_{1/2}^2,2p_{3/2}^2$, where
\begin{align}
D_1&=\tfrac{928}{6561}+\tfrac{16}{512}=0.1727,&
D_2&=\tfrac{928}{6561}+\tfrac{25}{512}=0.1903,\nonumber\\
c_1&=\tfrac{15}{512}=0.0293,&
c_2&=\tfrac{15\sqrt2}{512}=0.0414,
\end{align}
and $o=9\sqrt2/512=0.0249$.

\section{Solving the three-state problem}

Let $m=\operatorname{tr}M/3$, $A=M-m$, $p=\operatorname{tr}A^2/6$ and $q=\det A/2$. Since $A$ has zero trace, its eigenvalues obey $\mu^3-3p\mu-2q=0$. Put $\mu=2\sqrt p\cos\varphi$. The identity $4\cos^3\varphi-3\cos\varphi=\cos3\varphi$ reduces the equation to $\cos3\varphi=q/p^{3/2}$. With $\theta=\tfrac13\arccos(q/p^{3/2})$, the lowest root is
\begin{equation}
\varepsilon=m+2\sqrt p\cos\left(\theta+\frac{2\pi}{3}\right).
\end{equation}
It is the lowest because $0\le\theta\le\pi/3$ puts this angle between $2\pi/3$ and $\pi$.

The inverse relation is simpler, because $x$ enters the determinant linearly. Setting $\det(M-\varepsilon)=0$ gives
\begin{align}
x&=-\frac{B(\varepsilon)}{\varepsilon^2-D_1\varepsilon-c_1^2},\label{inverse}\\
B&=-\varepsilon\left[(D_1-\varepsilon)(D_2-\varepsilon)-o^2\right]
+2c_1c_2o\nonumber\\
&\quad-c_1^2(D_2-\varepsilon)-c_2^2(D_1-\varepsilon).\nonumber
\end{align}

At $x=0$, ${}^3P_0$ separates. The remaining two states have gap $\Delta=928/6561+34/512=0.2078$ and coupling $G^1/\sqrt3=0.0507$. Thus $\varepsilon(0)=-s_0$, with
\begin{equation}
s_0=\sqrt{\frac{\Delta^2}{4}+\frac{(G^1)^2}{3}}-\frac\Delta2
=0.11565-0.10392=0.01173.
\end{equation}
At infinite $x$, $2p_{3/2}^2$ drops out and $\varepsilon=-s_\infty$, with
\begin{equation}
s_\infty=\sqrt{\frac{D_1^2}{4}+c_1^2}-\frac{D_1}{2}
=0.09118-0.08635=0.00483.
\end{equation}
The ratio $s_\infty/s_0$ is 0.41. One third of the squared coupling survives, but it acts across a smaller gap. The second-order estimate $(1/3)(0.2078/0.1727)=0.40$ accounts for most of the ratio.

The change in $\varepsilon$ should be centred near $x=D_2$, where the fine-structure cost equals the repulsion gap. This gives $Z=(16D_2/\alpha^2)^{1/3}=38.5$. The solution itself locates the halfway point: inserting $\varepsilon=-(s_0+s_\infty)/2=-0.00828$ in \eqref{inverse} gives $x=(1.283\times10^{-4})/(6.403\times10^{-4})=0.200$, or $Z=39.2$. The growth rate of $-E_c$ responds earlier than $\varepsilon$ does: by $Z=30$ it is already below half its initial value.

\section{Why the growth is slowest in between}

The derivative of an eigenvalue with respect to a diagonal element is the weight of that state. Therefore $d\varepsilon/dx=w$, where $w$ is the weight of $2p_{3/2}^2$. Since $dx/dZ=3x/Z$,
\begin{equation}
-\frac{dE_c}{dZ}=-\varepsilon-3xw.
\label{slope}
\end{equation}
The second term is the rate, per unit charge, at which correlation is lost as $2p_{3/2}^2$ moves away. For small $x$, first-order perturbation theory gives $E_c\simeq-s_0Z+w_0\alpha^2Z^4/16$, with $w_0=0.034$.

For large $x$, let $(a_0,a_1)$ be the ground vector of the upper two-by-two block. It couples to $2p_{3/2}^2$ by $\kappa=a_0c_2+a_1o$. With $a_0^2=0.9735$, $a_1^2=0.0265$ and opposite signs, $\kappa=0.04088-0.00405=0.03683$. Second-order perturbation theory then gives
\begin{equation}
E_c\simeq-s_\infty Z-\frac{Z\kappa^2}{x}
=-s_\infty Z-\frac{16\kappa^2}{\alpha^2Z^2}.
\end{equation}
The growth rate of $-E_c$ is now $s_\infty-32\kappa^2/(\alpha^2Z^3)$, which approaches $s_\infty$ from below. At small $Z$ the rate starts at $s_0>s_\infty$. It must therefore pass through a minimum. Numerical minimization of \eqref{slope} puts it at $Z=49$, with a rate of 2.50 mhartree per unit charge, compared with 11.73 initially and 4.83 in the limit.

At $Z=50$, $x=0.416$ and $-E_c=0.353$ hartree, or 9.61 eV. The initial straight line would give $50s_0=0.586$ hartree. At $Z=80$ the weight $w$ is down to 0.0004, yet $-E_c$ is 444 mhartree, against $80s_\infty=387$ mhartree. The decoupled configuration still supplies the difference, because at large $x$ its weight falls as $1/x^2$ but its energy contribution only as $1/x$.

\section{What relativistic orbitals change}

The model keeps nonrelativistic orbitals in the repulsion, an approximation whose corrections begin at relative order $(\alpha Z)^2$. To see their effect, replace each product $P_aP_b$ by $P_aP_b+Q_aQ_b$, where $P$ and $Q$ are the large and small components of hydrogenic Dirac orbitals. The angular factors in \eqref{matrix} stay the same, but $2p_{1/2}$ and $2p_{3/2}$ now have different radial integrals. The full Dirac splitting replaces $Zx$. Radial quadrature and diagonalization give the following values of $-E_c$ and, in parentheses, $-dE_c/dZ$, all in mhartree. The last column has the $2p$ splitting removed by hand.

\begin{center}
\begin{tabular}{rccc}
$Z$ & model & Dirac orbitals & no splitting\\
10 & 116 (11.3) & 117 (11.5) & 118\\
30 & 288 (5.2) & 296 (5.3) & 371\\
50 & 353 (2.5) & 348 (1.1) & 698\\
80 & 444 (3.6) & 366 (0.1) & 1940
\end{tabular}
\end{center}

Without the splitting, the correlation energy grows faster than the line $s_0Z$, which is 586 mhartree at $Z=50$. The Dirac orbitals reduce the repulsion gap $D_2$, from 0.190 to 0.072 at $Z=80$, and this strengthens the mixing. The orbital changes alone therefore do not cause the loss of growth; the separation of $2p_{3/2}$ does.

Orbital changes do alter what follows. The renewed growth of the simple model is absent at $Z=80$. The curve is nearly flat there because it is passing through a maximum: its slope falls steadily from $Z=50$ and is $-0.6$ mhartree per unit charge at $Z=90$. There $D_1$ has risen from 0.173 to 0.264, while $c_1$ has risen only from 0.0293 to 0.0316. The two-state formula with these Dirac values gives $80\times0.00373=0.298$ hartree. With the new $c_1$ but the old $D_1$ it would give $80\times0.00560=0.448$ hartree. At this charge the wider gap between $2s^2$ and $2p_{1/2}^2$ thus outweighs the larger coupling and brings the two-state energy below the model's $80s_\infty=0.387$ hartree. This comparison concerns the value at $Z=80$; the slope itself is taken from the table.

The second linear regime is accordingly a limit of the three-state model, not a prediction for heavy ions. The Dirac-orbital calculation also omits the Breit interaction, the Lamb shift and nuclear size. The Breit interaction enters at the same relative order $(\alpha Z)^2$ as the orbital changes. Including it to first order moves $-E_c$ at $Z=30$, 50 and 80 to 298, 352 and 375 mhartree, and the slope at $Z=80$ from 0.1 to 0.4. The Lamb shift and nuclear size lift the degeneracy of $2s_{1/2}$ and $2p_{1/2}$, on which the surviving correlation depends. At $Z=80$ they raise $2s$ by an amount of order one hartree, against a gap $ZD_1=21$ hartree for the pair. Raising $2s$ by 1.3 hartree changes $-E_c$ from 366 to about 406 mhartree.
